# LSZ reduction for Dirac fields: external spinors and amputated legs: test program

```python
"""LSZ reduction for Dirac fields, tested in solvable models.

Result under test: S-matrix elements follow from time-ordered functions by
  electron out: -i Z^(-1/2) int e^{ipx}  ubar (i dslash - m) psi
  electron in : +i Z^(-1/2) int psibar (i dslash_left + m) u e^{-ipx}
  positron out: -i Z^(-1/2) int psibar (i dslash_left + m) v e^{ipx}
  positron in : +i Z^(-1/2) int e^{-ipx} vbar (i dslash - m) psi
Metric (+,-,-,-), hbar = c = 1, physical mass m = 1, ubar u = 2m.
u, v: Dirac spinors; Z: squared overlap of psi with the one-particle state.
Box modes have unit anticommutators, so spinors carry 1/sqrt(2E) there.
"""
import numpy as np

m = 1.0
I2, I4 = np.eye(2), np.eye(4)
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
g0 = np.kron(pauli[2], I2)
alpha = [np.kron(pauli[0], s) for s in pauli]
gam = [g0 @ a for a in alpha]
Sigma = [np.kron(I2, s) for s in pauli]


def dot(vec, mats):
    return sum(x * M for x, M in zip(vec, mats))


def slash(k0, k):
    return k0 * g0 - dot(k, gam)


def energy(p):
    return np.sqrt(m**2 + np.dot(p, p))


def u_spinors(p):
    e = energy(p)
    return (slash(e, p) + m * I4)[:, :2] / np.sqrt(e + m)


def v_spinors(p):
    e = energy(p)
    return (m * I4 - slash(e, p))[:, 2:] / np.sqrt(e + m)


p = np.array([0.36, 0.48, 0.45])
E = energy(p)
u, v = u_spinors(p), v_spinors(-p)   # the positron partner carries -p
assert np.allclose(u.conj().T @ u, 2 * E * I2)
assert np.allclose(v.conj().T @ v, 2 * E * I2)
assert np.allclose(u.conj().T @ v, 0)
assert np.allclose(u @ u.conj().T @ g0, slash(E, p) + m * I4)
assert np.allclose(v @ v.conj().T @ g0, slash(E, -p) - m * I4)

# ---- Fock space of the four field components c_a at one momentum ----
lower = np.array([[0, 1], [0, 0]], complex)
c = []
for j in range(4):
    op = np.eye(1)
    for i in range(4):
        op = np.kron(op, pauli[2] if i < j else lower if i == j else I2)
    c.append(op)
c = np.array(c)
cdag = c.conj().transpose(0, 2, 1)


def bilinear(K):
    return sum(K[a, b] * cdag[a] @ c[b] for a in range(4) for b in range(4))


H0 = bilinear(dot(p, alpha) + m * g0)
levels, states = np.linalg.eigh(H0)
vac = states[:, 0]
b = [np.tensordot(u[:, s].conj(), c, 1) / np.sqrt(2 * E) for s in (0, 1)]
ddag = [np.tensordot(v[:, s].conj(), c, 1) / np.sqrt(2 * E) for s in (0, 1)]
bdag = [x.conj().T for x in b]
d = [x.conj().T for x in ddag]
assert max(np.linalg.norm(x @ vac) for x in b + d) < 1e-12

a_vec = np.array([0.4, 0.2, -0.3])
n_vec = np.array([0.5, -0.3, 0.4])
g = 0.5
K = g0 + dot(n_vec, Sigma)           # scalar plus axial vertex, gamma0*Gamma
H4 = 0.5 * g * bilinear(K) @ bilinear(K)
W = bilinear(dot(a_vec, alpha)) + H4
t_pulse, t_end = 2.0, 2.5


def pulse(t):
    return np.cos(np.pi * t / (2 * t_pulse))**4 if abs(t) < t_pulse else 0.0


def exp_i(H, t):
    w, V = np.linalg.eigh(H)
    return (V * np.exp(-1j * w * t)) @ V.conj().T


Q = dot(p, gam) + m * I4


def psi_leg(times, wbar, sign, pref):
    """Weights of pref * int dt e^{i sign E t} wbar (i g0 d/dt - Q) psi."""
    dt = times[1] - times[0]
    ph = pref * np.exp(1j * sign * E * (times[1:] + times[:-1]) / 2)
    slope, rest = 1j * wbar @ g0, -wbar @ Q * dt / 2
    out = np.zeros((len(times), 4), complex)
    out[1:] += np.outer(ph, slope + rest)
    out[:-1] += np.outer(ph, rest - slope)
    return out.ravel()


def psibar_leg(times, w, sign, pref):
    """Weights of pref * int dt psibar (i g0 d/dt_left + Q) w e^{i sign E t}."""
    dt = times[1] - times[0]
    ph = pref * np.exp(1j * sign * E * (times[1:] + times[:-1]) / 2)
    slope, rest = 1j * g0 @ w, Q @ w * dt / 2
    out = np.zeros((len(times), 4), complex)
    out[1:] += np.outer(ph, slope + rest)
    out[:-1] += np.outer(ph, rest - slope)
    return out.ravel()


def amplitudes(N):
    """Return direct and LSZ amplitudes and the vacuum persistence amplitude.

    Rows: psi leg (electron out 0,1; positron in 0,1).
    Columns: psibar leg (electron in 0,1; positron out 0,1).
    """
    h = t_end / N
    tau = -t_end + h * np.arange(2 * N + 1)
    U = [exp_i(H0, -t_end)]
    for t in tau[:-1]:
        U.append(exp_i(H0 + pulse(t + h / 2) * W, h) @ U[-1])
    S = exp_i(H0, -t_end) @ U[-1]
    bra = vac.conj() @ S

    def act(ops, idx):
        left, right = [], []
        for j in idx:
            Ud = U[j].conj().T
            x, y = bra @ Ud, U[j] @ vac
            left.append([x @ o @ U[j] for o in ops])
            right.append([Ud @ (o @ y) for o in ops])
        return (np.array(left).reshape(-1, 16),
                np.array(right).reshape(-1, 16))

    even, odd = range(0, 2 * N + 1, 2), range(1, 2 * N, 2)
    t1, t2 = tau[::2], tau[1::2]
    psibar_ops = np.einsum('aij,ab->bij', cdag, g0)
    l1, r1 = act(c, even)
    l2, r2 = act(psibar_ops, odd)
    later = np.repeat(t1, 4)[:, None] > np.repeat(t2, 4)[None, :]
    G = np.where(later, l1 @ r2.T, -(r1 @ l2.T))
    nrm = np.sqrt(2 * E)
    ubar, vbar = u.conj().T @ g0 / nrm, v.conj().T @ g0 / nrm
    L = np.array([psi_leg(t1, ubar[s], 1, -1j) for s in (0, 1)]
                 + [psi_leg(t1, vbar[s], -1, 1j) for s in (0, 1)])
    R = np.array([psibar_leg(t2, u[:, s] / nrm, -1, 1j) for s in (0, 1)]
                 + [psibar_leg(t2, v[:, s] / nrm, 1, -1j) for s in (0, 1)])
    lsz = L @ G @ R.T
    lsz[2:] *= -1      # here psibar stands to the left of psi
    S00 = bra @ vac
    direct = np.zeros((4, 4), complex)
    for r in (0, 1):
        for s in (0, 1):
            same = S00 * (r == s)
            direct[r, s] = vac.conj() @ b[r] @ S @ bdag[s] @ vac - same
            direct[r, 2 + s] = vac.conj() @ b[r] @ d[s] @ S @ vac
            direct[2 + r, s] = bra @ bdag[s] @ ddag[r] @ vac
            direct[2 + r, 2 + s] = (vac.conj() @ d[s] @ S @ ddag[r] @ vac
                                    - same)
    return direct, lsz, S00


dir1, lsz1, vac1 = amplitudes(200)
dir2, lsz2, vac2 = amplitudes(400)
err1, err2 = abs(lsz1 - dir1).max(), abs(lsz2 - dir2).max()
direct, lsz = (4 * dir2 - dir1) / 3, (4 * lsz2 - lsz1) / 3
S00 = (4 * vac2 - vac1) / 3
err_ex = abs(direct - lsz).max()
print("Units: hbar = c = m = 1; amplitudes of box modes are dimensionless")
print("momentum p [m]:", p, " energy E [m]:", round(float(E), 6))
print("vector potential term a [m]:", a_vec, " coupling g [m]:", g)
print("axial vertex vector n [1]:", n_vec)
print(f"pulse half-width [1/m]: {t_pulse}, window half-width: {t_end}")
print(f"vacuum amplitude <0|S|0> [1]: {S00:.5f}, modulus {abs(S00):.5f}")
names = [("electron 0->0, connected", 0, 0), ("electron 0->1", 1, 0),
         ("positron 0->0, connected", 2, 2), ("positron 0->1", 2, 3),
         ("pair creation e-(0) e+(0)", 0, 2),
         ("pair creation e-(0) e+(1)", 0, 3),
         ("pair annihilation e-(0) e+(0)", 2, 0),
         ("pair annihilation e-(0) e+(1)", 3, 0)]
for name, r, s in names:
    print(f"{name} [1]: direct {direct[r, s]:.5f}, LSZ {lsz[r, s]:.5f}")
print(f"largest LSZ error [1], 200 steps: {err1:.2e}, 400 steps: {err2:.2e}")
print(f"error ratio [1]: {err1/err2:.3f}, after extrapolation: {err_ex:.1e}")
assert 3.5 < err1 / err2 < 4.5       # second-order time grid
assert err_ex < 1e-5                 # remainder beyond second order
for block in (direct[:2, :2], direct[:2, 2:], direct[2:, :2], direct[2:, 2:]):
    assert abs(block).max() > 1e-3   # every type of leg is really probed

# ---- four external legs: signs of direct and annihilation terms ----
for s1 in (0, 1):
    for s2 in (0, 1):
        s3, s4 = 1 - s1, 1 - s2      # both labels change: connected only
        fock = -1j * (vac.conj() @ d[s4] @ b[s3] @ H4
                      @ bdag[s1] @ ddag[s2] @ vac)
        scat = -((u[:, s3].conj() @ K @ u[:, s1])
                 * (v[:, s2].conj() @ K @ v[:, s4])) / (2 * E)**2
        anni = ((u[:, s3].conj() @ K @ v[:, s4])
                * (v[:, s2].conj() @ K @ u[:, s1])) / (2 * E)**2
        assert abs(fock + 1j * g * (scat + anni)) < 1e-12
        if s1 == s2 == 0:
            assert min(abs(scat), abs(anni)) > 1e-3
            print(f"four legs, scattering term [1]: {scat:.5f}")
            print(f"four legs, annihilation term [1]: {anni:.5f}")
            print(f"four legs, LSZ amplitude [m]: {-1j*g*(scat+anni):.5f}")
            print(f"four legs, Fock amplitude [m]: {fock:.5f}")

# ---- Z different from one: psi mixes with a heavier Dirac field ----
mass_matrix = np.array([[1.5, 1.0], [1.0, 3.0]])
masses, mix = np.linalg.eigh(mass_matrix)
Z = mix[0, 0]**2
assert abs(masses[0] - m) < 1e-12
q = np.array([0.45, -0.36, 0.48])    # final momentum, same energy
eps = 1e-6                           # distance of k0 from the mass shell


def full_propagator(k0, k):
    """psi-psi block of the inverse Dirac operator, without the factor i."""
    D = np.kron(I2, slash(k0, k)) - np.kron(mass_matrix, I4)
    return np.linalg.inv(D)[:4, :4]


def physical_states(k, e):
    h = np.kron(I2, dot(k, alpha)) + np.kron(mass_matrix, g0)
    w, V = np.linalg.eigh(h)
    return V[:, abs(w - e) < 1e-9]


print("mass matrix [m]:", mass_matrix.tolist())
print(f"physical masses [m]: {masses[0]:.6f}, {masses[1]:.6f}; Z: {Z:.6f}")
print("final momentum q [m]:", q)
for name, eta, spinors in (("electron", 1, u_spinors),
                           ("positron", -1, v_spinors)):
    # fermion flow runs from right to left; positrons move against it
    kl, kr = (q, p) if eta == 1 else (p, q)
    el, er = eta * (energy(kl) + eps), eta * (energy(kr) + eps)
    wl, wr = spinors(kl), spinors(kr)
    left = (wl.conj().T @ g0 @ (slash(el, eta * kl) - m * I4)
            @ full_propagator(el, eta * kl))
    right = (full_propagator(er, eta * kr)
             @ (slash(er, eta * kr) - m * I4) @ wr)
    assert np.allclose(left, Z * wl.conj().T @ g0, atol=1e-5)
    bare = left @ g0 @ right
    reduced = bare / Z               # one factor Z^(-1/2) for each leg
    phys_l = physical_states(eta * kl, eta * energy(kl))
    phys_r = physical_states(eta * kr, eta * energy(kr))
    assert phys_l.shape[1] == phys_r.shape[1] == 2
    exact = (phys_l[:4].conj().T @ phys_r[:4]
             * 2 * np.sqrt(energy(kl) * energy(kr)))
    s_exact, s_lsz, s_bare = [np.sum(abs(x)**2)
                              for x in (exact, reduced, bare)]
    print(f"{name} spin-summed |M|^2 [m^2]: states {s_exact:.5f}, "
          f"LSZ {s_lsz:.5f}")
    print(f"{name} without Z^(-1/2) factors [m^2]: {s_bare:.5f}")
    assert abs(s_exact - s_lsz) < 1e-4
    assert abs(s_exact - s_bare) > 0.1

# ---- dephasing of the heavier state in a wave packet ----
sigma = 0.5
k = np.linspace(0, 4, 40001)
e1, e2 = np.sqrt(k**2 + masses[0]**2), np.sqrt(k**2 + masses[1]**2)
packet = k**2 * np.exp(-k**2 / sigma**2)
packet /= packet.sum()
x1, x2 = e1 + masses[0], e2 + masses[1]
overlap = (x1 * x2 + k**2) / np.sqrt(4 * e1 * e2 * x1 * x2)
heavy = [np.sqrt(1 - Z) * abs(np.sum(packet * overlap
                                     * np.exp(1j * (e1 - e2) * t)))
         for t in (0, 200, 800)]
print(f"packet width sigma [m]: {sigma}, light overlap [1]: {np.sqrt(Z):.5f}")
for t, x in zip((0, 200, 800), heavy):
    print(f"heavy-state overlap at t = {t}/m [1]: {x:.3e}")
print(f"fall from t = 200/m to 800/m [1]: {heavy[1]/heavy[2]:.3f}, "
      f"power law 4^(3/2) = {4**1.5:.0f}")
assert abs(heavy[1] / heavy[2] / 4**1.5 - 1) < 0.03

print("checks complete")
```

Running it gives:

```
Units: hbar = c = m = 1; amplitudes of box modes are dimensionless
momentum p [m]: [0.36 0.48 0.45]  energy E [m]: 1.25
vector potential term a [m]: [ 0.4  0.2 -0.3]  coupling g [m]: 0.5
axial vertex vector n [1]: [ 0.5 -0.3  0.4]
pulse half-width [1/m]: 2.0, window half-width: 2.5
vacuum amplitude <0|S|0> [1]: 0.70664-0.60191j, modulus 0.92824
electron 0->0, connected [1]: direct 0.18843+0.63630j, LSZ 0.18842+0.63630j
electron 0->1 [1]: direct 0.32945+0.21632j, LSZ 0.32945+0.21632j
positron 0->0, connected [1]: direct 0.03541+0.09099j, LSZ 0.03541+0.09099j
positron 0->1 [1]: direct 0.15466-0.35420j, LSZ 0.15466-0.35420j
pair creation e-(0) e+(0) [1]: direct -0.07014-0.08139j, LSZ -0.07014-0.08139j
pair creation e-(0) e+(1) [1]: direct 0.20043+0.07952j, LSZ 0.20043+0.07952j
pair annihilation e-(0) e+(0) [1]: direct 0.07014+0.08139j, LSZ 0.07014+0.08139j
pair annihilation e-(0) e+(1) [1]: direct -0.12161-0.22962j, LSZ -0.12161-0.22962j
largest LSZ error [1], 200 steps: 9.00e-04, 400 steps: 2.26e-04
error ratio [1]: 3.990, after extrapolation: 7.6e-07
four legs, scattering term [1]: -0.22415+0.00000j
four legs, annihilation term [1]: -0.20711-0.00000j
four legs, LSZ amplitude [m]: -0.00000+0.21563j
four legs, Fock amplitude [m]: -0.00000+0.21563j
mass matrix [m]: [[1.5, 1.0], [1.0, 3.0]]
physical masses [m]: 1.000000, 3.500000; Z: 0.800000
final momentum q [m]: [ 0.45 -0.36  0.48]
electron spin-summed |M|^2 [m^2]: states 7.08531, LSZ 7.08531
electron without Z^(-1/2) factors [m^2]: 4.53460
positron spin-summed |M|^2 [m^2]: states 7.08531, LSZ 7.08531
positron without Z^(-1/2) factors [m^2]: 4.53460
packet width sigma [m]: 0.5, light overlap [1]: 0.89443
heavy-state overlap at t = 0/m [1]: 4.402e-01
heavy-state overlap at t = 200/m [1]: 5.924e-03
heavy-state overlap at t = 800/m [1]: 7.408e-04
fall from t = 200/m to 800/m [1]: 7.996, power law 4^(3/2) = 8
checks complete
```
